How oxygen pressure changes the formation energy of a neutral oxygen vacancy

**Problem**

A film of SiO2 is held at 1000 K in oxygen gas, first at an O2 partial pressure of 1 atm (760 Torr) and then at 1e-10 atm (7.6e-8 Torr). The temperature is the same in both anneals, and the oxide stays intact.

(a) By how much does the formation energy of a neutral oxygen vacancy change?

(b) Suppose that this energy is 5.0 eV at 1000 K and 1 atm. What fraction of the oxygen sites is vacant at each pressure, if the oxide is in equilibrium with the gas?

(c) Does the answer to (a) hold for a vacancy at the buried interface between SiO2 and silicon?

The value 5.0 eV is a round model input. Calculated energies for SiO2 are often of this rough size, but they usually refer to zero temperature and half an O2 molecule at rest. Oxygen gas at 1000 K and 1 atm lowers such a value by about 1.1 eV, as shown below, so the absolute vacant fractions found here are illustrations, not predictions for a real oxide.

**A tempting solution, which is wrong**

To make a vacancy, one oxygen atom is taken out of the solid and put into the gas. The formation energy is therefore

E_f = g_V + μ_O,

where g_V is the free energy of the solid with one vacancy minus that of the perfect solid, and μ_O is the chemical potential of oxygen, the free energy that one added oxygen atom brings to the gas. The chemical potential of an ideal gas depends on pressure as kT ln p, where k is the Boltzmann constant and T the temperature. The solid hardly notices the pressure, so g_V cancels in the difference and

ΔE_f = kT ln(p₂/p₁), with p₁ = 1 atm and p₂ = 1e-10 atm.

With kT = 0.086173 eV and ln(1e-10) = −23.02585 this gives

ΔE_f = 0.086173 eV × (−23.02585) = −1.984 eV.

**Where the fault lies**

The definition of E_f is right, and so is the cancellation of g_V. The sign is right too: a thinner gas takes up oxygen more readily, so a vacancy becomes cheaper. The fault is in the step from μ_O to kT ln p.

The law μ = constant + kT ln p holds for the particles that make up the ideal gas, with p the partial pressure of those same particles. The given pressure is that of O2 molecules. The tempting solution puts a molecular pressure into the formula for a gas of atoms. One oxygen atom leaving the solid does not add one molecule to the gas. It adds half of one:

O(lattice) → vacancy + ½ O2.

Half a molecule has a plain meaning here. Remove two oxygen atoms from two sites so far apart that the vacancies do not interact. The two atoms form one molecule, and the total cost is 2g_V + μ_O2, where μ_O2 is the chemical potential of the molecules. The cost per vacancy is

E_f = g_V + ½ μ_O2, so that μ_O = ½ μ_O2.

**Right solution of (a)**

We first derive how μ_O2 depends on pressure. Let N molecules of mass m move in a volume V, without interaction. The translational partition function of one molecule is the integral of its Boltzmann factor over phase space, divided by h³, where h is the Planck constant. With P the momentum,

q_trans = (V/h³) ∫ exp(−P²/2mkT) d³P.

The integral is a product of three equal Gaussian integrals, each of value (2πmkT)^(1/2). Hence

q_trans = V (2πmkT)^(3/2)/h³ = V/λ³, with λ = h/(2πmkT)^(1/2).

The length λ is the thermal wavelength. Rotation, vibration and electronic states contribute a factor z, which depends on T but not on V or N. One molecule thus has

q = V z/λ³.

The molecules are identical, and the gas is so dilute that two of them rarely compete for one state. The partition function of the gas is then q^N/N!, and its free energy is

F = −kT (N ln q − ln N!).

For large N, Stirling's formula gives ln N! ≈ N ln N − N, so

F = −kT (N ln q − N ln N + N).

The chemical potential is the derivative with respect to N at fixed T and V. The term −N ln N contributes −ln N − 1, and the term +N contributes +1, so the two ones cancel:

μ_O2 = ∂F/∂N = −kT (ln q − ln N) = −kT ln(q/N).

The pressure follows from the same F. The volume enters only through ln q, which contains ln V:

p = −∂F/∂V = NkT/V, hence V/N = kT/p.

Inserting this in q/N = (V/N) z/λ³ gives

μ_O2 = −kT ln[kT z/(p λ³)].

The pressure stands in the denominator inside the logarithm, and there is a minus sign in front. Together they make μ_O2 rise with p:

μ_O2 = −kT ln[kT z/λ³] + kT ln p.

Each logarithm taken alone needs a unit of pressure. The unit drops out of their sum, and also out of the difference we want. Now subtract the formation energies at the two pressures:

ΔE_f = E_f(p₂) − E_f(p₁) = g_V(p₂) − g_V(p₁) + ½ [μ_O2(p₂) − μ_O2(p₁)].

We neglect the pressure dependence of g_V; its size is estimated below. In the square bracket the terms with z and λ are equal because T is the same, and they cancel. So does the choice of the zero of energy. What remains is

ΔE_f = ½ kT ln(p₂/p₁).

The numbers are

ΔE_f = ½ × 0.086173 eV × (−23.02585) = −0.992 eV = −1.59e-19 J.

**The formation energy falls by about 0.99 eV.** The model value of 5.0 eV becomes 4.0 eV. Since ln(1e-10) = −10 ln 10, each decade of pressure contributes one tenth of the change, 0.099 eV at 1000 K.

This is a change of free energy. No bond in the solid has become weaker. At low pressure a molecule has more volume to itself, so its entropy is larger, and the removed oxygen gains more by being in the gas. This is also why the change is proportional to T at a given pressure ratio.

**The same answer by way of atoms**

The first attempt can be repaired without halving a molecule. Hot oxygen contains a few free atoms, and for these the law kT ln p does hold, provided that p is the partial pressure p_O of the atoms. Dissociation equilibrium, O2 ⇌ 2 O, requires

2 μ_atom = μ_O2.

Take half a molecule at rest, in its lowest state, as the zero of energy per atom. A free atom at rest then lies higher by D/2, where D is the energy needed to break the bond. Let the atom have g electronic states of nearly equal energy and thermal wavelength λ_O. Then

μ_atom = D/2 − kT ln[kT g/(p_O λ_O³)].

Setting twice this equal to μ_O2 gives

D − 2kT ln[kT g/(p_O λ_O³)] = −kT ln[kT z/(p_O2 λ³)].

Divide by −kT and take exponentials:

exp(−D/kT) [kT g/(p_O λ_O³)]² = kT z/(p_O2 λ³).

Solving for the pressures,

p_O²/p_O2 = kT (g²/λ_O⁶)(λ³/z) exp(−D/kT) = K(T).

The right side depends on temperature alone, so p_O = (K p_O2)^(1/2). When the O2 pressure falls by a factor 1e10, the pressure of the atoms falls by only 1e5. The change of μ_atom is

kT ln(1e-5) = ½ kT ln(1e-10),

which is the result found before.

The atoms are very scarce. The rough values D = 5.1 eV and g = 9, with the value of z given below, lead to p_O/p_O2 of about 2e-5 at the lower pressure. Their scarcity does not matter for the argument, which needs only equilibrium between atoms and molecules.

**When the first number would be right**

The value −1.98 eV answers a different question. If a neutral defect is made by removing r oxygen atoms, its formation energy contains r μ_O, and

ΔE_f = (r/2) kT ln(p₂/p₁).

For r = 2, a pair of neighbouring vacancies counted as one defect, the energy falls by 1.98 eV. One whole molecule has then gone into the gas.

For an oxygen interstitial, an extra atom taken from the gas, r = −1. Its formation energy rises by 0.99 eV under the same change of pressure. Reducing conditions thus favour vacancies and disfavour interstitials by equal amounts of energy.

**Solution of (b)**

Let the oxide have M equivalent oxygen sites, of which n are vacant, and let the vacancies be independent of one another. There are M!/[n!(M − n)!] ways to choose the vacant sites, and k times the logarithm of this number is an entropy. The gas is so large that its pressure stays constant while it takes up n/2 molecules. The part of the total free energy that depends on n is

G(n) = n g_V + (n/2) μ_O2 − kT ln{M!/[n!(M − n)!]}.

The first two terms together are n E_f. By Stirling's formula the derivative of ln n! is ln n, and that of ln (M − n)! with respect to n is −ln(M − n). Therefore

dG/dn = E_f − kT [ln(M − n) − ln n].

At equilibrium this vanishes, which gives

n/(M − n) = exp(−E_f/kT).

The left side is the ratio of vacant to filled sites. With x = n/M for the vacant fraction,

x = 1/[1 + exp(E_f/kT)] ≈ exp(−E_f/kT) when x is small.

For the model oxide this yields

x = 6e-26 at 1 atm (E_f = 5.0 eV),

x = 6e-21 at 1e-10 atm (E_f = 4.0 eV, unrounded 4.008 eV).

The ratio can be found without these numbers. Inserting the result of (a),

exp(−ΔE_f/kT) = exp[−½ ln(p₂/p₁)] = (p₂/p₁)^(−1/2) = (1e-10)^(−1/2) = 1e5.

The temperature has dropped out: the vacant fraction grows by 1e5 at any fixed temperature, as long as it remains small. The tempting solution would have given a factor 1e10. For neutral, independent defects the power of p thus shows how many gas molecules each one releases. Charged vacancies can follow another power, because the electrons they give up also enter the equilibrium.

The absolute numbers deserve a look. With roughly 4.4e22 oxygen sites per cm³, the equilibrium concentration rises from about 3e-3 cm⁻³ to about 3e2 cm⁻³. A film 10 nm thick and 1 cm² in area has a volume of 1e-6 cm³. Even at the lower pressure it would hold on average 3e-4 vacancies, that is, most likely none. A drop of 1 eV in formation energy is large, but it starts here from an energy 58 times kT. If such a film contains many vacancies, the model does not describe them: they may be out of equilibrium with this gas, carry charge, or sit at sites with a much lower formation energy.

Amorphous SiO2 does have a range of site energies. Let site i have the formation energy E_i. As long as every site is rarely vacant, the mean number of vacancies is

n = Σ exp(−E_i/kT).

The pressure changes all E_i by the same amount, because g_V belongs to the site but μ_O to the gas. Each term is multiplied by 1e5, and so is the sum. The absolute concentration, in contrast, depends strongly on the lowest energies in the range if the site energies spread over several kT.

**The part that cancels**

A first-principles calculation often supplies energies at zero temperature, with oxygen referred to half an O2 molecule at rest. On that scale μ_O is not zero at 1 atm and 1000 K, and its value follows from the formula for μ_O2. The formula counts energy from the lowest vibrational state of the molecule. If the calculated energy of O2 leaves out the zero-point vibration, about 0.05 eV per atom must be added to the values of μ_O below. For a molecular mass of 32 atomic mass units, λ = 0.00976 nm.

The factor z is a product of three parts. The electronic ground state is threefold. The vibration, with a characteristic temperature of about 2300 K, gives 1/[1 − exp(−2300/1000)]. The rotation gives the sum of (2J + 1) exp[−2.1 J(J + 1)/1000] over odd J, where 2.1 K is a rough rotational temperature. Even J are absent because the two nuclei are identical bosons without spin and the electronic ground state changes sign when they are exchanged. The product is z ≈ 790. More accurate molecular constants, with anharmonicity included, raise z by about 3 percent, which moves μ_O by only about 0.001 eV. Then

μ_O = −½ kT ln[kT z/(p λ³)] = −1.10 eV at 1 atm,

μ_O = −2.09 eV at 1e-10 atm.

The difference is again −0.99 eV. The 1.10 eV is the effect of heating the gas at 1 atm, and it is as large as the effect of ten decades of pressure. It drops out of question (a) because both anneals are at 1000 K. It must be kept when a zero-temperature energy is compared with a hot anneal, and the vibrational free energy of the solid must then be considered as well.

For the same reason the result fails if the two anneals differ in temperature. With T₁ and T₂ the gas contributes

½ μ_O2(T₂, p₂) − ½ μ_O2(T₁, p₁),

and neither z nor λ cancels. The term g_V of the solid also depends on temperature, so its change must be added.

**Solution of (c), and the real film**

The answer to (c) is no, if the oxide next to the silicon is in local equilibrium with it. An oxygen atom removed there need not travel to the gas. It can oxidise silicon:

O(lattice) + ½ Si → vacancy + ½ SiO2.

The cost of this process is

E_f = g_V + ½ (g_SiO2 − g_Si),

where g_SiO2 and g_Si are the free energies per formula unit of the two solids. The gas pressure does not appear. To compare this with the earlier values, let ΔG be the free energy of the reaction Si + O2 → SiO2 with O2 at 1 atm:

ΔG = g_SiO2 − g_Si − μ_O2(1 atm).

Solve for g_SiO2 − g_Si and insert it:

E_f = g_V + ½ μ_O2(1 atm) + ½ ΔG = E_f(1 atm) + ½ ΔG.

At 1000 K, ΔG is roughly −7.6 eV, so E_f ≈ 5.0 − 3.8 = 1.2 eV. This assumes that the vacancy has the same g_V as in the rest of the film. Strained or differently bonded sites at a real interface will have other values.

The O2 pressure that would give the same chemical potential follows from kT ln(p/1 atm) = ΔG. It is about 1e-38 atm. Even the thin gas of the second anneal is therefore far more oxidising than silicon in contact with its oxide. Between the gas on one side and the silicon on the other, the oxygen chemical potential must therefore drop by several eV. Near the gas the shift of −0.99 eV can apply; at the silicon the shift is zero in this model, and the formation energy is low at both gas pressures.

Where the drop occurs is a question of kinetics, and local equilibrium with the silicon is only one limiting case. In the Deal-Grove model of dry oxidation, growth at 1000 K is limited by the interface reaction until the oxide is several hundred nanometres thick. For a 10 nm film in 1 atm of O2 that model puts the dissolved O2 next to the silicon within about 2 percent of its value at the outer surface. The model is only rough for films this thin, but it shows that the drop can be confined to the reaction zone at the interface. Vacancies close to the silicon then meet both silicon and dissolved O2, and neither reservoir alone fixes their number.

This is the largest limitation of the answer for a real device. The temperature and the pressures of the example are plausible for an anneal, but a gate oxide lies on silicon, so equilibrium of the whole film with the gas cannot be taken for granted. Slow exchange of oxygen would also keep the film from following the gas. The assumption that the oxide stays intact has limits too when the film lies on silicon. At 1000 K the equilibrium pressure of SiO gas over silicon and its oxide is roughly 5e-10 atm, which is higher than the O2 pressure of the second anneal. Where SiO can escape, a thin film may decompose; whether it does depends on how fast SiO leaves and O2 arrives. In the first anneal, oxygen that reaches the silicon makes the film grow.

The other neglected effects are small for these numbers.

- *Interactions in the gas.* To first order they add B p to μ_O2, where B is the second virial coefficient. A Lennard-Jones potential with the rough parameters 0.35 nm and 120 K (depth divided by k) gives B ≈ 0.04 nm³ at 1000 K, by numerical integration. The shift changes by ½ B (p₂ − p₁), about −1e-5 eV.
- *Pressure on the solid.* The derivative of g_V with respect to pressure is the volume change caused by the vacancy. If this is as large as the volume per oxygen site, roughly 0.02 nm³, a change of 1 atm alters g_V by about 1e-5 eV.
- *Temperature error.* If both anneals are really 10 K hotter or colder than stated, the shift changes by 1 percent, or 0.01 eV.

The last item is by far the largest of the three. Other errors in the stated conditions are of similar size or larger. If the lower pressure is wrong by a factor f, the shift changes by ½ kT ln f, which is 0.01 eV for f = 1.3 and 0.03 eV for f = 2. If only the low-pressure anneal is 10 K off, the gas term changes by about 0.02 eV. Further digits beyond 0.99 eV have no practical meaning.
